# Predictor-corrector and linear mixing for a modulation-doped quantum well

## 1. What symmetry and dimensions fix

Add a constant $c$ to the electrostatic potential $\phi$ throughout a quantum well. Every electron energy falls by $c$, and no wavefunction changes. If level $l$ held $N(E_l)$ electrons per area, it now holds $N(E_l-c)$, so the density is known without solving the Schrödinger equation again:

$$n(z)=\sum_l|\psi_l(z)|^2N(E_l-c).$$

Here $\phi$ is in volts, energies are in eV, and the Fermi level is held at zero. The Trellakis predictor uses the same formula for a change that varies in space, with $c$ replaced by $\phi(z)-\phi_k(z)$, where $\phi_k$ is the potential whose levels are known. Symmetry fixes the answer for uniform shifts; the local replacement is an approximation.

A dimensional argument governs the competing method, linear mixing. The electrons respond through a density of states per area $g_0$, and their charge acts back through a permittivity $\varepsilon$ and a distance $d$ to the gate. These form the dimensionless feedback strength

$$\mu\sim e^2g_0d/\varepsilon ,$$

the ratio of the quantum capacitance $e^2g_0$ to the geometric capacitance $\varepsilon/d$. When it is large, a small error in $\phi$ produces a large opposite error in the next potential.

## 2. The discrete problem

The model is the Hartree approximation for one parabolic band with fully ionised donors of density $N_D$:

$$-\frac{\hbar^2}{2}\frac{d}{dz}\frac1m\frac{d\psi_l}{dz}+(V_{\rm step}-\phi)\psi_l=E_l\psi_l,$$

$$-\frac{d}{dz}\varepsilon_r\frac{d\phi}{dz}=\frac{e}{\varepsilon_0}(N_D-n).$$

The gate fixes $\phi(0)$, and the field vanishes at the far end. The in-plane mass is that of the well, so with $g_0=m/(\pi\hbar^2)$

$$N(E)=g_0kT\ln(1+e^{-E/kT}),\qquad g(E)=-\frac{dN}{dE}=\frac{g_0}{1+e^{E/kT}}.$$

Thus $g$ is positive and decreases with $E$. This property carries the convergence proof below.

Use cells of width $h$ and require the flux to be continuous at each face. Dividing Poisson's equation by $e/\varepsilon_0$ gives

$$L\phi=N_D-n+b,$$

where $b$ holds the gate potential. If $a_i>0$ couples cells $i$ and $i+1$, and $a_0>0$ couples the first cell to the gate, then

$$\phi^TL\phi=a_0\phi_1^2+\sum_i a_i(\phi_{i+1}-\phi_i)^2>0\quad(\phi\ne0).$$

So $L$ is symmetric and positive definite. Its off-diagonal elements are not positive, hence its inverse has no negative element. Both properties survive the addition of a nonnegative diagonal matrix. Level $l$ is a unit vector $v_l$, with $|\psi_l(z_i)|^2=v_l(i)^2/h$.

## 3. The algorithm and its inner iteration

Given $\phi_k$:

1. Solve the Schrödinger equation for $E_l$ and $\psi_l$.
2. Solve $F(\phi)=L\phi+n_p(\phi;\phi_k)-N_D-b=0$, with
$$n_p(\phi;\phi_k)=\sum_l|\psi_l|^2N\big(E_l-\phi+\phi_k\big).$$
3. Call the solution $\phi_{k+1}$ and repeat until the change is small.

Step 2 uses Newton's method, with inner index $j$ and $D_j=\partial n_p/\partial\phi$, which is diagonal and nonnegative:

$$(L+D_j)(\phi^{j+1}-\phi^j)=-F(\phi^j).$$

No damping is needed. Each component of $n_p$ depends on the potential in its own cell and is convex in it, because $g$ decreases with $E$. A convex function lies above its tangent, so

$$F(\phi^{j+1})\ge F(\phi^j)+(L+D_j)(\phi^{j+1}-\phi^j)=0 .$$

From the second step on, the right side $-F$ is therefore not positive. Since $(L+D_j)^{-1}$ has no negative element, the potential can only fall.

It cannot fall past the root $\hat\phi$. The tangent inequality at $\hat\phi$ reads $0\ge F(\phi^j)+(L+D_j)(\hat\phi-\phi^j)$. Multiplication by the nonnegative inverse gives $\hat\phi-\phi^j\le\phi^{j+1}-\phi^j$, or $\hat\phi\le\phi^{j+1}$. The root exists and is unique, because $F$ is the gradient of a strictly convex function that grows without limit: $\frac12\phi^TL\phi$ plus a nonnegative primitive of $n_p$ plus linear terms. A falling sequence bounded below converges, and since $D_j$ is bounded, its limit satisfies $F=0$.

For logarithms with large arguments, use $\ln(1+e^x)=x+\ln(1+e^{-x})$ when $x>0$. Otherwise the exponential can overflow at low temperature.

## 4. The true response

The outer error depends on how the predictor differs from the true density response $\chi=dn/d\phi$. Let $\phi$ change by a small $u$, so that the Hamiltonian changes by $-u$. With $u_{lm}=\langle l|u|m\rangle$ and real wavefunctions,

$$\delta E_l=-u_{ll},\qquad \delta\psi_l=-\sum_{m\ne l}\frac{u_{lm}}{E_l-E_m}\psi_m .$$

Insert these into $\delta n=\sum_l[\psi_l^2N'(E_l)\,\delta E_l+2N_l\psi_l\,\delta\psi_l]$:

$$\delta n=\sum_l g_lu_{ll}\psi_l^2-\sum_{l\ne m}\frac{2N_l}{E_l-E_m}u_{lm}\psi_l\psi_m .$$

Exchange the labels in the double sum and take half of the two forms. The denominator changes sign, so $2N_l$ becomes $N_l-N_m$:

$$\delta n=\sum_{lm}w_{lm}u_{lm}\psi_l\psi_m,\qquad w_{lm}=\frac{N_l-N_m}{E_m-E_l},\quad w_{ll}=g_l .$$

Since $N_l-N_m=\int_{E_l}^{E_m}g\,dE$, the weight $w_{lm}$ is the mean of $g$ between the two levels.

The predictor at $\phi=\phi_k$ has instead the diagonal response $D=\sum_lg_l|\psi_l|^2$. For constant $u=c$, orthogonality gives $u_{lm}=c\,\delta_{lm}$ and the two responses agree. The predictor thus replaces each row of $\chi$ by its sum, placed on the diagonal. For other changes it is generally wrong already at first order. In the example below, at 4.2 K and zero gate voltage, a uniform 3 mV shift is predicted to rounding error. A tilt reaching $\pm3$ mV at the well edges gives a density error of 22% of the largest density change.

## 5. Outer convergence

Let $\delta_k$ be the small deviation of $\phi_k$ from the self-consistent potential. The derivative of $n_p(\phi;\phi_k)$ with respect to its first argument is $D$. When both arguments are equal, $n_p$ is the true density, with total derivative $\chi$; the derivative with respect to the second argument is therefore $\chi-D$. Linearising step 2 gives $L\delta_{k+1}+D\delta_{k+1}+(\chi-D)\delta_k=0$, or

$$(L+D)\delta_{k+1}=(D-\chi)\delta_k .$$

The error factors $\lambda$ are the eigenvalues of this pair of symmetric matrices. They are real because $L+D$ is positive definite. To bound them, write

$$u^T\chi u=\frac1h\sum_{lm}w_{lm}u_{lm}^2 .$$

Completeness of the grid states gives $\langle l|u^2|l\rangle=\sum_mu_{lm}^2$, hence

$$u^TDu=\frac1h\sum_{lm}g_lu_{lm}^2=\frac1h\sum_{lm}\frac{g_l+g_m}{2}u_{lm}^2 .$$

The second form follows by exchanging labels. Subtraction leaves

$$u^T(D-\chi)u=\frac1h\sum_{lm}\Big[\frac{g_l+g_m}{2}-w_{lm}\Big]u_{lm}^2 .$$

Because $g$ is monotone, its mean $w_{lm}$ lies between $g_l$ and $g_m$. The bracket is then at most $|g_l-g_m|/2\le(g_l+g_m)/2$ in size, and

$$|\lambda|\le\max_u\frac{u^TDu}{u^TLu+u^TDu}=\frac{\nu}{1+\nu}<1,$$

with $\nu$ the largest eigenvalue of $L^{-1}D$. In this model the outer iteration is locally contractive at every $T>0$. Convergence is linear unless all the factors vanish.

The proof has limits. It says nothing about distant starting points. The linear region can shrink with $kT$ when a level lies near the Fermi level, since $g$ then changes within a few $kT$. It also needs a monotone $g$. In a quantum wire as $T\to0$, $N\propto\sqrt{-E}$ for $E<0$, so $g\propto1/\sqrt{-E}$ rises towards the Fermi level and the argument does not apply.

## 6. Linear mixing

Mixing with weight $\alpha$ uses

$$\phi_{k+1}=\phi_k+\alpha\big[L^{-1}(N_D+b-n[\phi_k])-\phi_k\big].$$

Its linearisation is $\delta_{k+1}=[1-\alpha(1+L^{-1}\chi)]\delta_k$. Because $w_{lm}\ge0$, the eigenvalues $\mu$ of $L^{-1}\chi$ are not negative. Each error component is multiplied by $1-\alpha(1+\mu)$, so local convergence requires

$$0<\alpha<\alpha_c=\frac{2}{1+\mu_{\max}} .$$

Keeping the $l=m=1$ term of $\chi$ alone gives a lower bound on $\mu_{\max}$, because the omitted part is nonnegative as a quadratic form. The inverse of $L$ describes a sheet charge with zero field beyond it, so this bound is

$$\mu_1=\frac{e\,g_1}{\varepsilon_0}\iint|\psi_1(z)|^2|\psi_1(z')|^2R(\min(z,z'))\,dz\,dz',\quad R(z)=\int_0^z\frac{ds}{\varepsilon_r}.$$

This is the capacitance ratio of Section 1. If several subbands have similar charge profiles, their contributions nearly add, giving $\mu_{\max}\approx\mu_1\sum_lg_l/g_1$. A second filled subband then nearly halves $\alpha_c$.

At the other end of the spectrum, changes of potential where there are few electrons have $\mu\approx0$ and decay as $1-\alpha$. Balancing $1-\alpha$ against $\alpha(1+\mu_{\max})-1$ gives the best constant weight, $\alpha=2/(2+\mu_{\max})$, with error factor $\mu_{\max}/(2+\mu_{\max})$.

The same factors show how to stop. If one component dominates with factor $\lambda$, the last change is $\Delta=|1-\lambda||\delta_k|$, and the remaining error is $|\lambda/(1-\lambda)|\Delta$. In mixing with a small $\alpha$, once the components with $\mu\approx0$ dominate, $\lambda\approx1-\alpha$ and this is $(1-\alpha)\Delta/\alpha$, many times the visible change. Near the best constant weight an alternating component decays equally slowly, and this estimate is unreliable.

## 7. A GaAs well at three temperatures

A 30 nm GaAs well lies 48 nm below the gate, between Al$_{0.3}$Ga$_{0.7}$As barriers. Donors occupy 30–40 nm at $2.2\times10^{18}$ cm$^{-3}$, leaving an 8 nm spacer. The masses are 0.067 and 0.092 $m_0$, the relative permittivities 12.9 and 12.0, the band step 0.23 eV and the gate barrier 0.90 eV.

The feedback can be estimated by hand. The density of states is $g_0=0.280$ eV$^{-1}$nm$^{-2}$ and $e/\varepsilon_0=18.1$ V nm. Counting the barrier alone, $R=48/12.0=4.0$ nm, so $\mu\approx18.1\times0.280\times4.0=20$. The computed $\mu_1$ at 4.2 K and $V_g=0$ is 22.0, since the charge lies inside the well.

Every run starts from a flat potential equal to its gate value. The last three columns count Schrödinger solves until the largest potential error is below 10 µV, relative to the converged solution on the same 0.5 nm grid. Column P is the predictor-corrector; A is mixing at $\alpha=0.06$; B is mixing at $0.8\alpha_c$. A dash means no convergence in 500 solves.

| $T$ (K) | $V_g$ (V) | $-E_2$ (meV) | $\alpha_c$ | $\lambda$ | P | A | B |
|---|---|---|---|---|---|---|---|
| 4.2 | −0.2 | −4.0 | 0.085 | −0.15 | 4 | 168 | 148 |
| 4.2 | −0.1 | −0.7 | 0.076 | −0.16 | 4 | 168 | 165 |
| 4.2 | 0 | 0.9 | 0.044 | 0.24 | 5 | – | 289 |
| 4.2 | 0.1 | 1.9 | 0.042 | 0.24 | 4 | – | 299 |
| 4.2 | 0.2 | 2.8 | 0.043 | 0.22 | 4 | – | 298 |
| 77 | 0 | −4.3 | 0.066 | 0.08 | 3 | 167 | 190 |
| 300 | 0 | −39.2 | 0.117 | 0.03 | 3 | 163 | 103 |

Here $\lambda$ is the outer factor of largest size. The bound $\nu/(1+\nu)$ lies between 0.94 and 0.98, so it guarantees local convergence but does not estimate the speed.

Low temperature alone does not defeat $\alpha=0.06$: at 4.2 K it works for the two negative gate voltages. It fails once the second subband comes within a fraction of $kT$ of the Fermi level: $\alpha_c$ passes 0.06 near $V_g=-0.07$ V, where $E_2$ is still about 0.1 meV above it. At $V_g=0$ that subband has occupation factor $1/(1+e^{-0.85/0.362})=0.91$, and the additive estimate gives $\mu_{\max}\approx22.0\times1.91=42$, against the computed 44.4. At fixed $V_g=0$, cooling from 77 to 4.2 K moves $E_2$ from above to below the Fermi level and lowers $\alpha_c$ from 0.066 to 0.044, past the chosen weight.

The error histories agree with the linear theory. At 4.2 K and $V_g=0$, the predictor-corrector error falls from 3.5 to 0.86 to 0.21 µV in solves 5 to 7, a factor of about 0.245 each time. Mixing at $0.8\alpha_c=0.035$ should shrink the slow error by $0.965^{100}=0.028$ per hundred solves; it falls from 8.8 to 0.24 mV between solves 100 and 200. Even the best constant weight has factor $44.4/46.4=0.957$, or about 52 solves per decade of error, against 1.6 for the predictor-corrector. Accelerated mixing schemes are outside this comparison.

The limit itself was tested by following a 0.2 µV error along the eigenvector of $\mu_{\max}$ for 20 steps. At $0.95\alpha_c$ it was multiplied by 0.122, and at $1.05\alpha_c$ by 6.73, both as predicted by $[1-\alpha(1+\mu_{\max})]^{20}$.

## 8. Solver error and model error

Halving the grid step at 4.2 K and $V_g=0$ changes the sheet density from 5.801 to $5.799\times10^{11}$ cm$^{-2}$ and $-E_2$ from 0.85 to 0.83 meV. A 10 µV iteration error is smaller than this last change. The last digit of several values in Section 7 depends on the grid. The physical approximations are much coarser.

The layer dimensions and a density of several $10^{11}$ cm$^{-2}$ are in the usual range for GaAs modulation-doped structures; the band parameters are rough typical values. The largest neglected energy sized here is exchange. At 4.2 K and $V_g=0$, a local-density estimate at fixed density lowers $E_1$ by 7.7 meV and $E_2$ by 4.6 meV, an extra separation of 3.1 meV. While both subbands are filled, the density per area is about $-g_0(E_1+E_2)$, so fixing it fixes $E_1+E_2$ relative to the Fermi level. Half the extra separation, about 1.5 meV, would then raise $E_2$ relative to that level if the charge did not readjust. When the local-density exchange potential is updated with the density in a self-consistent solution at fixed gate voltage, the rise is only about 0.8 meV, and $E_2$ ends within about 0.1 meV of the Fermi level. The Hartree model therefore does not settle whether the second subband is filled at this gate voltage. Correlation is also left out. Adding either changes the feedback, and the contraction proof would have to be redone. A scale for nonparabolicity is $(V_{\rm step}-\phi)^2$, averaged over the part of the first subband inside the well and divided by a band gap of 1.52 eV. It is 0.9 meV, small beside $-E_1=19.9$ meV but as large as $-E_2$ at zero gate voltage.

Full donor ionisation is the other weak assumption. At 4.2 K and $V_g=0$ the band edge in the doped layer stays at least 77 meV above the Fermi level, well beyond the hydrogenic binding energy of 8.7 meV. That energy is only a scale: with a Bohr radius of 6.9 nm, $N_D^{1/3}a_B\approx0.9$ exceeds the Mott value of about 0.26, so occupied shallow donors would form a band and not isolated levels. Deep donor states in this alloy, bound by very roughly 0.1 eV, could still capture electrons. The margin is below that binding in every row with $V_g\ge0$: at $V_g=0$ it is 78 meV at 77 K and 98 meV at 300 K, and at 4.2 K it is 47 meV at $V_g=0.1$ V and only 16 meV at $V_g=0.2$ V. The rows at positive gate voltage in particular describe the model more than a real device. As an illustration, with an assumed and not a computed fraction, suppose 10% of the donors, $2.2\times10^{11}$ cm$^{-2}$, became neutral. With two filled subbands and the donor sheet at 35 nm, their feedback number is $2\times18.1\times0.280\times35/12.0=29.6$. Screening by the well divides the effect by $1+44.4$, so the well loses about $0.65\times2.2\times10^{11}=1.4\times10^{11}$ cm$^{-2}$, a quarter of its electrons. The resulting density, $4.4\times10^{11}$ cm$^{-2}$, is below that of the $V_g=-0.1$ V case, where the second subband is nearly empty.

Other effects are smaller at this operating point. The first subband has 1.8% of its weight in the barriers, and the WKB exponent for tunnelling to the gate is 88. The largest field, in the barrier between the gate and the donors, is 0.24 MV/cm. For scale, a rough breakdown field for GaAs is 0.4 MV/cm, so the margin is not wide. The remaining values are in the numerical output.

## Numbers as computed

```
layers nm: dope 30-40, well 48-78, end 100
masses well, barrier (m0): 0.067, 0.092; eps: 12.9, 12.0
band step 0.23 eV, gate barrier 0.9 eV, grid step 0.5 nm
donors 2.20e+18 cm^-3, sheet 2.20e+12 cm^-2
g0 = 2.799e+13 cm^-2/eV; kT at 4.2 K = 0.3619 meV
flat well E1: grid 4.9263 meV, matching 4.9452 meV
T(K) Vg(V) | ns(1e11 cm^-2) EF-E1 EF-E2 (meV)
  4.2 -0.2 | 3.342 11.94 -3.99
  4.2 -0.1 | 4.562 16.25 -0.71
  4.2 +0.0 | 5.801 19.85 0.85
  4.2 +0.1 | 7.051 23.33 1.86
  4.2 +0.2 | 8.308 26.88 2.81
 77.0 +0.0 | 5.825 17.44 -4.31
300.0 +0.0 | 6.176 -9.71 -39.18
T(K) Vg(V) | mu_1 mu_max alpha_limit | outer factor, its bound
  4.2 -0.2 | 22.57 22.60 0.0847 | -0.1518 0.9576
  4.2 -0.1 | 22.28 25.24 0.0762 | -0.1573 0.9619
  4.2 +0.0 | 22.03 44.41 0.0440 | +0.2449 0.9780
  4.2 +0.1 | 21.83 46.17 0.0424 | +0.2429 0.9788
  4.2 +0.2 | 21.68 46.02 0.0425 | +0.2231 0.9787
 77.0 +0.0 | 20.46 29.12 0.0664 | +0.0837 0.9668
300.0 +0.0 | 8.85 16.05 0.1173 | +0.0327 0.9414
Schrodinger solves to 10 uV: Trellakis | alpha=0.06 | alpha=0.8 limit
  4.2 -0.2 | 4 | 168 | 148
  4.2 -0.1 | 4 | 168 | 165
  4.2 +0.0 | 5 | none in 500 | 289
  4.2 +0.1 | 4 | none in 500 | 299
  4.2 +0.2 | 4 | none in 500 | 298
 77.0 +0.0 | 3 | 167 | 190
300.0 +0.0 | 3 | 163 | 103
Vg +0.0: rel. error of chi 8.3e-09, of outer map 1.5e-08
Vg +0.2: rel. error of chi 1.1e-09, of outer map 7.5e-09
mixing at 0.95 limit, 20 steps: error x 0.1216, theory 0.1216
mixing at 1.05 limit, 20 steps: error x 6.7275, theory 6.7275
predictor error / density change: shift 2.3e-13, tilt 0.218
Trellakis error (V), Vg=0, 4.2 K, solves 1-4: 1.7e-03 2.7e-04 5.8e-05 1.4e-05
same, solves 5-8: 3.5e-06 8.6e-07 2.1e-07 5.2e-08
inner Newton steps, solves 1-6: 9 5 4 3 3 3
mixing 0.8 limit error (V): 10:4.8e-01 50:5.6e-02 100:8.8e-03 200:2.4e-04
exchange shift of E1, E2: -7.72, -4.63 meV
nonparabolicity scale at EF: 0.856 meV
first subband outside the well: 1.792 %
lowest Ec-EF in doped layer, Vg +0.0: 77.2 meV
lowest Ec-EF in doped layer, Vg +0.2: 16.3 meV
hydrogenic donor binding in barrier: 8.69 meV
WKB exponent, well to gate: 88.1
largest field: 0.244 MV/cm
grid 0.25 nm: ns 5.799e11 cm^-2, EF-E1 19.85, EF-E2 0.83 meV
```
